**Back-donation per carbonyl from one filled d orbital**

The program tests the population per ligand, p = (1 − D/R)/n = 4b²/[R(R + D)] with R = √(D² + 4nb²). Here n is the number of carbonyl π* orbitals, D their energy above the d orbital, and b the coupling of each to d. Direct diagonalisation with random coupling phases, for n = 1 to 12 and four pairs of D and b, is asserted to reproduce the levels and populations and to show p falling with n. Further assertions cover the energy derivative, the weak-coupling limit, the gap narrowing that reverses the trend, and an octahedral hexacarbonyl model with five d and twelve π* orbitals. For D = 3.0 eV and b = 1.2 eV, the output shows p falling from 0.219 electrons at n = 1 to 0.118 at n = 4, while the total rises from 0.219 to 0.470. The decrease survives the chosen strengths of overlap, ligand–ligand coupling, metal repulsion and a 0.30 eV rise of the d level per added ligand. A rise of 0.80 eV on adding the second ligand reverses it.

## Check in Python

```python
"""
Result under test: a d orbital (energy 0) coupled with strength b to each of n
pi-star orbitals (energy D), two electrons in the lowest molecular orbital.
Population per ligand:
    p = (1 - D/R)/n = 4 b^2 / (R (R + D)),   R = sqrt(D^2 + 4 n b^2),
which falls as n grows when D and b are fixed.
Energies are in eV, populations in electrons (both spins counted).
"""
import numpy as np
from scipy.linalg import eigh
from scipy.constants import k as boltzmann, e as charge

rng = np.random.default_rng(4)


def hamiltonian(n, gap, coupling, phases=None):
    h = np.diag([0.0] + [gap] * n).astype(complex)
    if phases is None:
        phases = np.zeros(n)
    h[0, 1:] = coupling * np.exp(1j * phases)
    h[1:, 0] = h[0, 1:].conj()
    return h


def ligand_populations(h):
    levels, vectors = np.linalg.eigh(h)
    return levels, 2 * np.abs(vectors[1:, 0])**2


def share(n, gap, coupling):
    r = np.sqrt(gap**2 + 4 * n * coupling**2)
    return 4 * coupling**2 / (r * (r + gap))


def critical_narrowing(n, gap, coupling):
    """Gap loss on adding one ligand that leaves the share unchanged."""
    q = 1 - (n + 1) * share(n, gap, coupling)
    return gap - 2 * coupling * np.sqrt(n + 1) * q / np.sqrt(1 - q**2)


# Direct diagonalisation with random coupling phases, both signs of the gap
for gap, coupling in [(3.0, 1.2), (5.0, 0.4), (0.0, 0.7), (-2.0, 0.9)]:
    shares, totals = [], []
    for n in range(1, 13):
        h = hamiltonian(n, gap, coupling, rng.uniform(0, 2 * np.pi, n))
        levels, pops = ligand_populations(h)
        r = np.sqrt(gap**2 + 4 * n * coupling**2)
        expected = np.sort([(gap - r) / 2] + [gap] * (n - 1) + [(gap + r) / 2])
        assert np.allclose(levels, expected, atol=1e-11)
        assert np.allclose(pops, share(n, gap, coupling), atol=1e-11)
        assert np.isclose(pops.sum(), 1 - gap / r, atol=1e-11)
        shares.append(pops.mean())
        totals.append(pops.sum())
    assert np.all(np.diff(shares) < 0)
    if gap > 0:
        assert np.all(np.diff(totals) > 0) and max(totals) < 1
    if gap < 0:
        assert np.all(np.diff(totals) < 0)

D, b = 3.0, 1.2
counts = range(1, 5)

# Population as the energy response to a shift of one ligand level
step = 1e-4
for n in counts:
    energies = []
    for sign in (1, -1):
        h = hamiltonian(n, D, b)
        h[1, 1] += sign * step
        energies.append(2 * np.linalg.eigvalsh(h)[0])
    slope = (energies[0] - energies[1]) / (2 * step)
    assert abs(slope - share(n, D, b)) < 1e-7

# Weak coupling: the dependence on n begins at fourth order
small = 0.01
for n in counts:
    p = ligand_populations(hamiltonian(n, 1.0, small))[1].mean()
    assert abs((p - 2 * small**2) / small**4 + 6 * n) < 0.01 * 6 * n
weak = critical_narrowing(1, 3.0, 0.03)
assert abs(weak / (1.5 * 0.03**2 / 3.0) - 1) < 0.01

# Critical gap narrowing separates falling from rising shares
critical = []
for n in range(1, 4):
    g = critical_narrowing(n, D, b)
    before = ligand_populations(hamiltonian(n, D, b))[1].mean()
    after = [ligand_populations(hamiltonian(n + 1, D - f * g, b))[1].mean()
             for f in (0.95, 1.0, 1.05)]
    assert after[0] < before < after[2]
    assert abs(after[1] - before) < 1e-11
    critical.append(g)

# Octahedral complex: five d orbitals as tensors, two pi-star per carbonyl
tensors = []
for i, j in [(0, 1), (0, 2), (1, 2)]:
    t = np.zeros((3, 3))
    t[i, j] = t[j, i] = 1
    tensors.append(t)
tensors += [np.diag([1.0, -1.0, 0.0]), np.diag([-1.0, -1.0, 2.0]) / np.sqrt(3)]
axes = np.eye(3)
pi_orbitals = [(sign * axes[a], axes[c]) for a in range(3)
               for sign in (1, -1) for c in range(3) if c != a]
links = b * np.array([[u @ t @ v for u, v in pi_orbitals] for t in tensors])
partners = np.count_nonzero(np.abs(links[0]) > 1e-12)
assert partners == 4
assert np.allclose(np.abs(links[0][np.abs(links[0]) > 1e-12]), b)
assert np.allclose(links[3:], 0)
octahedral = np.diag([0.0] * 5 + [D] * 12)
octahedral[:5, 5:] = links
octahedral[5:, :5] = links.T
occupied = np.linalg.eigh(octahedral)[1][:, :3]
per_carbonyl = (2 * (occupied[5:]**2).sum(axis=1)).reshape(6, 2).sum(axis=1)
assert np.allclose(per_carbonyl, 2 * share(4, D, b), atol=1e-11)

# Neglected effects, each with a stated round strength
overlap, ligand_coupling, sigma_shift, strong_shift = 0.10, -0.10, 0.30, 0.80
repulsion, temperature = 4.0, 400.0


def overlap_share(n):
    h = np.diag([0.0] + [D] * n)
    s = np.eye(n + 1)
    h[0, 1:] = h[1:, 0] = -b
    s[0, 1:] = s[1:, 0] = overlap
    c = eigh(h, s)[1][:, 0]
    return (2 * c * (s @ c))[1:].mean()


def ligand_coupled_share(n):
    h = hamiltonian(n, D, b)
    h[1:, 1:] += ligand_coupling * (np.ones((n, n)) - np.eye(n))
    return ligand_populations(h)[1].mean()


def shifted_share(n, shift):
    h = hamiltonian(n, D, b)
    h[0, 0] += (n - 1) * shift
    return ligand_populations(h)[1].mean()


def two_electron_share(n, u):
    """Exact singlet; moving the first electron off filled d costs D."""
    h = hamiltonian(n, D, b).real
    h[0, 0] -= u
    m = n + 1
    full = np.kron(h, np.eye(m)) + np.kron(np.eye(m), h)
    full[0, 0] += u
    psi = np.linalg.eigh(full)[1][:, 0].reshape(m, m)
    density = (psi**2).sum(axis=1) + (psi**2).sum(axis=0)
    return density[1:].mean()


with_overlap = [overlap_share(n) for n in counts]
with_ligands = [ligand_coupled_share(n) for n in counts]
with_sigma = [shifted_share(n, sigma_shift) for n in counts]
with_repulsion = [two_electron_share(n, repulsion) for n in counts]
for series in (with_overlap, with_ligands, with_sigma, with_repulsion):
    assert np.all(np.diff(series) < 0)
for n in counts:
    assert abs(two_electron_share(n, 0.0) - share(n, D, b)) < 1e-11
    narrowed = D + (n - 1) * ligand_coupling
    assert abs(with_ligands[n - 1] - share(n, narrowed, b)) < 1e-11
reversed_pair = [shifted_share(n, strong_shift) for n in (1, 2)]
assert reversed_pair[1] > reversed_pair[0]

thermal = boltzmann * temperature / charge
excitation = min(np.diff(np.linalg.eigvalsh(hamiltonian(n, D, b)))[0]
                 for n in counts)
factor = np.exp(-excitation / thermal)
assert factor < 1e-12

print(f"Gap D = {D:.2f} eV; coupling b = {b:.2f} eV; e_d = 0 eV")
for n in counts:
    levels, pops = ligand_populations(hamiltonian(n, D, b))
    gain = -2 * levels[0]
    print(f"n = {n}: collective coupling = {b*np.sqrt(n):.4f} eV, "
          f"R = {levels[-1]-levels[0]:.4f} eV")
    print(f"  lowest level = {levels[0]:.4f} eV, "
          f"highest level = {levels[-1]:.4f} eV")
    print(f"  total population = {pops.sum():.4f} electrons, "
          f"per ligand = {pops.mean():.4f} electrons")
    print(f"  stabilisation = {gain:.4f} eV, per ligand = {gain/n:.4f} eV")
ratio = share(4, D, b) / share(1, D, b)
print(f"Share at n = 4 over share at n = 1 = {ratio:.4f} (no unit)")
print(f"Weak-coupling share 2b^2/D^2 = {2*b**2/D**2:.4f} electrons")
print(f"pi-star partners of d_xy in an octahedron = {partners} (count)")
print(f"Hexacarbonyl, per carbonyl = {per_carbonyl[0]:.4f} electrons")
for n, g in enumerate(critical, 1):
    print(f"Critical gap narrowing, n = {n} to {n+1}: {g:.4f} eV")
print(f"Weak-coupling estimate 3b^2/(2D) = {1.5*b**2/D:.4f} eV")


def show(label, values):
    print(label + ": " + ", ".join(f"{v:.4f}" for v in values) + " electrons")


print("Per-ligand populations with neglected effects, n = 1, 2, 3, 4:")
show(f"  overlap {overlap:.2f} (no unit)", with_overlap)
show(f"  ligand-ligand coupling {ligand_coupling:.2f} eV", with_ligands)
show(f"  d level raised {sigma_shift:.2f} eV per added ligand", with_sigma)
show(f"  metal repulsion {repulsion:.2f} eV", with_repulsion)
show(f"Reversal, d raised {strong_shift:.2f} eV, n = 1, 2", reversed_pair)
print(f"Thermal energy at {temperature:.0f} K = {thermal:.4f} eV")
print(f"Smallest orbital excitation, n = 1 to 4 = {excitation:.4f} eV")
print(f"Boltzmann factor of that excitation = {factor:.1e} (no unit)")
print("verified")
```

Printed output:

```
Gap D = 3.00 eV; coupling b = 1.20 eV; e_d = 0 eV
n = 1: collective coupling = 1.2000 eV, R = 3.8419 eV
  lowest level = -0.4209 eV, highest level = 3.4209 eV
  total population = 0.2191 electrons, per ligand = 0.2191 electrons
  stabilisation = 0.8419 eV, per ligand = 0.8419 eV
n = 2: collective coupling = 1.6971 eV, R = 4.5299 eV
  lowest level = -0.7650 eV, highest level = 3.7650 eV
  total population = 0.3377 electrons, per ligand = 0.1689 electrons
  stabilisation = 1.5299 eV, per ligand = 0.7650 eV
n = 3: collective coupling = 2.0785 eV, R = 5.1264 eV
  lowest level = -1.0632 eV, highest level = 4.0632 eV
  total population = 0.4148 electrons, per ligand = 0.1383 electrons
  stabilisation = 2.1264 eV, per ligand = 0.7088 eV
n = 4: collective coupling = 2.4000 eV, R = 5.6604 eV
  lowest level = -1.3302 eV, highest level = 4.3302 eV
  total population = 0.4700 electrons, per ligand = 0.1175 electrons
  stabilisation = 2.6604 eV, per ligand = 0.6651 eV
Share at n = 4 over share at n = 1 = 0.5362 (no unit)
Weak-coupling share 2b^2/D^2 = 0.3200 electrons
pi-star partners of d_xy in an octahedron = 4 (count)
Hexacarbonyl, per carbonyl = 0.2350 electrons
Critical gap narrowing, n = 1 to 2: 0.6954 eV
Critical gap narrowing, n = 2 to 3: 0.6420 eV
Critical gap narrowing, n = 3 to 4: 0.6018 eV
Weak-coupling estimate 3b^2/(2D) = 0.7200 eV
Per-ligand populations with neglected effects, n = 1, 2, 3, 4:
  overlap 0.10 (no unit): 0.2546, 0.1899, 0.1526, 0.1280 electrons
  ligand-ligand coupling -0.10 eV: 0.2191, 0.1752, 0.1471, 0.1274 electrons
  d level raised 0.30 eV per added ligand: 0.2191, 0.1887, 0.1667, 0.1498 electrons
  metal repulsion 4.00 eV: 0.1947, 0.1447, 0.1169, 0.0988 electrons
Reversal, d raised 0.80 eV, n = 1, 2: 0.2191, 0.2280 electrons
Thermal energy at 400 K = 0.0345 eV
Smallest orbital excitation, n = 1 to 4 = 3.7650 eV
Boltzmann factor of that excitation = 3.7e-48 (no unit)
verified
```
